\section*{Lorentz Local Field, Optical Gap and Electronic Permittivity of an Oscillator Solid}

\section*{Problem}

A solid is modelled by identical, isotropic electron oscillators, one at each site of a simple cubic lattice. An isolated oscillator has resonance energy $W_0=\hbar\omega_0=10$ eV. The electron density $n$ is such that the plasma energy is $W_p=15$ eV, where
\begin{equation}
W_p^2=\hbar^2\omega_p^2=\frac{\hbar^2 n e^2}{\varepsilon_0 m}.
\end{equation}
Each oscillator is treated as an ideal point dipole; part 6 examines this assumption. The nuclei are fixed, damping is neglected unless stated, and the wavelength is much longer than the site spacing. Use SI equations, energies $W=\hbar\omega$ in eV, and the time factor $e^{-i\omega t}$.

\begin{enumerate}
\item Find the static electronic permittivity when each electron is driven by the macroscopic field $E$ alone.
\item Derive the field that acts on one oscillator when the other dipoles are included.
\item With $W_0$ and $n$ held fixed, show that this local field lowers the resonance to 5 eV and raises the static permittivity to 10.
\item Explain the rise in terms of the absorption spectrum, and state how permittivity and optical gap are related.
\item Find the longitudinal resonance, the limit of low density, and the density at which the model becomes unstable to uniform polarization.
\item Compare the model with a GaAs transistor channel and with a high-permittivity gate oxide. Estimate the main effects left out.
\end{enumerate}

\section*{Solution}

\subsection*{1. Response to the macroscopic field}

Let $u$ be the displacement of an electron of charge $-e$ along the field. Its equation of motion in a driving field $E_{\rm loc}$ is
\begin{equation}
m\ddot u=-m\omega_0^2u-eE_{\rm loc}.
\end{equation}
The polarization is $P=-neu$. Multiplying the equation by $-ne/m$ gives
\begin{equation}
\ddot P=-\omega_0^2P+\frac{ne^2}{m}E_{\rm loc}
=-\omega_0^2P+\varepsilon_0\omega_p^2E_{\rm loc}.
\label{eq:motion}
\end{equation}
For the time factor $e^{-i\omega t}$, $\ddot P=-\omega^2P$. Collecting the terms in $P$ and multiplying by $\hbar^2$ gives
\begin{equation}
P=\varepsilon_0\chi_0E_{\rm loc},\qquad
\chi_0(W)=\frac{W_p^2}{W_0^2-W^2}.
\label{eq:chi0}
\end{equation}
If $E_{\rm loc}$ is replaced by $E$, the definition $\varepsilon_0\varepsilon E=\varepsilon_0E+P$ gives $\varepsilon=1+\chi_0$, where $\varepsilon$ is the relative permittivity. At zero frequency,
\begin{equation}
\varepsilon(0)=1+\frac{15^2}{10^2}=1+2.25=3.25 .
\end{equation}

\subsection*{2. The field at a lattice site}

The macroscopic field $E$ contains the field of the whole polarized body, treated as a continuum. Near the chosen site this continuum must be replaced by the actual dipoles. Draw a sphere around the site, large compared with the lattice spacing and small compared with the wavelength. Then
\begin{equation}
E_{\rm loc}=E-E_{\rm sphere}^{\rm continuum}+E_{\rm sphere}^{\rm dipoles}.
\label{eq:replace}
\end{equation}

A uniformly polarized sphere of radius $a$ carries surface charge density $P\cos\theta$, with $\theta$ measured from the direction of $P$. The positive charge lies on the upper half, so its field at the centre points downward. One factor $\cos\theta$ comes from the charge and a second from projection on the axis:
\begin{align}
E_{\rm sphere}^{\rm continuum}
&=-\int\frac{P\cos\theta}{4\pi\varepsilon_0a^2}\cos\theta\;a^2\,d\Omega\nonumber\\
&=-\frac{P}{4\pi\varepsilon_0}\,2\pi\int_{-1}^{1}c^2\,dc
=-\frac{P}{3\varepsilon_0}.
\end{align}

Equal point dipoles $p$ along $z$ produce the axial field
\begin{equation}
E_{\rm sphere}^{\rm dipoles}=\frac{p}{4\pi\varepsilon_0}
\sum_{\mathbf r\ne0}\frac{3z^2-r^2}{r^5}.
\end{equation}
Cubic symmetry makes the sums of $x^2/r^5$, $y^2/r^5$ and $z^2/r^5$ equal. Since $r^2=x^2+y^2+z^2$, the sum of $r^2/r^5$ is three times the sum of $z^2/r^5$, and the axial field vanishes. The transverse components contain $xz$ or $yz$ and cancel between mirror-related sites. Equation (\ref{eq:replace}) becomes
\begin{equation}
E_{\rm loc}=E+\frac{P}{3\varepsilon_0}.
\label{eq:lorentz}
\end{equation}

The result should not depend on the outer shape of the body, because the shape enters through $E$. This was tested by summing the dipole fields at the centre of three lattice cylinders. Their radii and half-heights, in lattice spacings, were about $(8,200)$, $(30,30)$ and $(200,8)$. After subtraction of each body's own macroscopic field, the remainders were 0.33333, 0.33336 and 0.33333 in units of $P/\varepsilon_0$, in agreement with $1/3$.

\subsection*{3. The shifted resonance and the permittivity}

Insert (\ref{eq:lorentz}) into (\ref{eq:chi0}) and collect $P$:
\begin{align}
P&=\varepsilon_0\chi_0E+\frac{\chi_0}{3}P,\\
\frac{P}{\varepsilon_0E}&=\frac{\chi_0}{1-\chi_0/3}=\varepsilon-1 .
\label{eq:self}
\end{align}
Multiply numerator and denominator by $W_0^2-W^2$:
\begin{equation}
\varepsilon(W)=1+\frac{W_p^2}{W_0^2-W^2-W_p^2/3}
=1+\frac{W_p^2}{W_T^2-W^2},
\label{eq:eps}
\end{equation}
with
\begin{equation}
W_T^2=W_0^2-\frac{W_p^2}{3}=100-\frac{225}{3}=25\ \text{eV}^2,
\qquad W_T=5\ \text{eV}.
\end{equation}
The static value follows at once:
\begin{equation}
\varepsilon(0)=1+\frac{225}{25}=10 .
\end{equation}

The lower resonance has a mechanical origin. At a pole of $\varepsilon$ the polarization oscillates with $E=0$, but the local field $P/(3\varepsilon_0)$ remains. Equation (\ref{eq:motion}) then reads
\begin{equation}
\ddot P=-\left(\omega_0^2-\frac{\omega_p^2}{3}\right)P .
\end{equation}
The other dipoles together push each electron further in the direction in which it is already displaced, and so cancel three quarters of the restoring force. The square root turns a force constant reduced to one quarter into a frequency reduced to one half.

The static response can also be followed as feedback. The applied field alone gives $P/(\varepsilon_0E)=2.25$. This polarization adds $2.25/3=0.75$ of the applied field, which produces more polarization, and so on:
\begin{equation}
\frac{P}{\varepsilon_0E}=2.25\left(1+0.75+0.75^2+\cdots\right)
=\frac{2.25}{1-0.75}=9 .
\end{equation}
The series converges because its ratio is below one. The field on each electron is $1+9/3=4$ times the macroscopic field.

The same result in terms of a single oscillator uses its static polarizability volume
\begin{equation}
\alpha=\frac{e^2}{4\pi\varepsilon_0m\omega_0^2}=1.097\times10^{-3}\ \text{nm}^3 .
\end{equation}
Here $n=163.2$ nm$^{-3}$. Since $4\pi n\alpha=\chi_0(0)$, equation (\ref{eq:self}) gives the Clausius--Mossotti relation. To see this, form $\varepsilon-1=\chi_0/(1-\chi_0/3)$ and $\varepsilon+2=3/(1-\chi_0/3)$, and divide:
\begin{equation}
\frac{\varepsilon(0)-1}{\varepsilon(0)+2}=\frac{4\pi}{3}n\alpha=0.75=\frac{9}{12}.
\end{equation}

A test that does not use (\ref{eq:lorentz}) takes a square bundle of $31\times31$ long parallel chains of dipoles. The dipoles in one chain move together, and all chains are coupled by explicit sums of dipole fields. Diagonalization puts the mode with the largest optical strength at 4.995 eV, with 0.71 of the total strength. The static permittivity deduced from the central chain is 9.997. The finite width of the bundle slightly lowers the resonance, and the finite length of the chains slightly lowers the permittivity.

\subsection*{4. Absorption, permittivity and the optical gap}

Add a small damping width $\Gamma$, so that the denominator in (\ref{eq:eps}) becomes $W_T^2-W^2-i\Gamma W$. Near the resonance, $W_T^2-W^2\simeq2W_T(W_T-W)$, and
\begin{equation}
\operatorname{Im}\varepsilon\simeq\frac{W_p^2}{2W_T}\,
\frac{\Gamma/2}{(W-W_T)^2+\Gamma^2/4}.
\end{equation}
The last factor has area $\pi$. For a narrow line the two relevant integrals are therefore
\begin{align}
\int_0^\infty W\operatorname{Im}\varepsilon\,dW
&=W_T\,\frac{\pi W_p^2}{2W_T}=\frac{\pi W_p^2}{2},\\
\frac{2}{\pi}\int_0^\infty\frac{\operatorname{Im}\varepsilon}{W}\,dW
&=\frac{2}{\pi W_T}\,\frac{\pi W_p^2}{2W_T}
=\frac{W_p^2}{W_T^2}=\varepsilon(0)-1 .
\end{align}
The first integral measures the oscillator strength. It depends on the electron density and not on the position of the line, so the local field leaves it unchanged. The second weights the same strength by $1/W_T^2$. Halving the resonance energy multiplies $\varepsilon(0)-1$ by four, from 2.25 to 9. Numerical integration with $\Gamma=1$ eV gives 353.4 eV$^2$ for the first integral both with and without the local field. The second integral then returns permittivities of 10.00 and 3.25, so these values do not rest on the narrow-line approximation.

The relation between permittivity and optical gap in this model is
\begin{equation}
\varepsilon(0)=1+\frac{W_p^2}{W_T^2},
\label{eq:penn}
\end{equation}
where $W_T$ is the resonance of the solid. At fixed electron density, a larger optical gap means a smaller electronic permittivity. A resonance measured in the solid already contains the local field. It belongs in (\ref{eq:penn}) as it stands, and subtracting $W_p^2/3$ from its square would count the local field twice.

\subsection*{5. Longitudinal resonance and limiting cases}

In a free longitudinal oscillation the displacement field vanishes, so $E=-P/\varepsilon_0$. The local field is then $-P/\varepsilon_0+P/(3\varepsilon_0)=-2P/(3\varepsilon_0)$, and its force on each electron opposes the electron's displacement. Equation (\ref{eq:motion}) gives
\begin{equation}
W_L^2=W_0^2+\frac{2W_p^2}{3}=100+150=250\ \text{eV}^2,
\qquad W_L=15.8\ \text{eV}.
\end{equation}
This is also the zero of (\ref{eq:eps}), because $W_L^2=W_T^2+W_p^2$. Division by $W_T^2$ gives $W_L^2/W_T^2=250/25=10=\varepsilon(0)$. Without the local field the zero would lie at $\sqrt{100+225}=18.0$ eV.

At low density, $W_p\ll W_0$, expansion of (\ref{eq:self}) gives
\begin{equation}
\varepsilon(0)\simeq1+\frac{W_p^2}{W_0^2}+\frac{W_p^4}{3W_0^4}.
\end{equation}
The local field is then a small correction. For the present numbers the three terms add up to $1+2.25+1.69=4.94$, about half of the full value. The feedback ratio of 0.75 is too large for the expansion to be cut off here.

At high density $W_T$ reaches zero when
\begin{equation}
W_p=\sqrt3\,W_0=17.3\ \text{eV}.
\end{equation}
With $W_0$ fixed, this requires a density $300/225=4/3$ times the given one. The harmonic model then has no restoring force against uniform polarization at zero macroscopic field, as in a long needle or a short-circuited sample, and anharmonic forces would have to be added. In a free sphere or a slab polarized across its thickness, the depolarizing field keeps a restoring force for the uniform pattern. This is not the first instability of the point-dipole lattice. If each chain of sites is polarized along its length and opposite to its four nearest neighbour chains, the lattice sum replaces the factor $1/3$ by 0.426. This alternating pattern loses its restoring force already at $W_p=W_0/\sqrt{0.426}=15.3$ eV, about 4\% above the given density. A scan over wave vectors and polarization directions finds no larger factor. The lattice is therefore stable at the given density, but only by a small margin, and the uniform threshold applies only if non-uniform patterns are excluded. Transverse waves along $[100]$ and $[110]$ have a factor above $1/3$ even at long wavelength, so they too become soft before the uniform pattern does.

The approach to the uniform instability makes $\varepsilon(0)$ sensitive to density. Differentiating $\varepsilon(0)-1=W_p^2/(W_0^2-W_p^2/3)$ with respect to $W_p^2$, which is proportional to $n$, gives
\begin{equation}
\frac{d\varepsilon(0)}{d\ln n}=\frac{W_p^2W_0^2}{W_T^4}
=\frac{225\times100}{625}=36 .
\end{equation}
A density increase of 1\% at fixed $W_0$ thus raises the permittivity by about 0.36.

\subsection*{6. Comparison with a channel and a gate oxide}

The plasma energy and the shifted resonance are close to those of GaAs, a candidate channel material beneath a high-permittivity gate oxide. A rough lattice constant of 0.565 nm and eight valence electrons per primitive cell give a plasma energy of 15.6 eV. The electronic permittivity of GaAs is roughly 11. The energy $W_T$ stands for an average optical transition and not for the band edge, which in GaAs lies near 1.4 eV. For a gate oxide such as HfO$_2$, an electronic permittivity of 10 would be far too high: the real value is roughly 4, and lattice vibrations supply most of a total near 20. GaAs does not satisfy the assumption of separate point dipoles, since its valence electrons are shared between atoms. If the local field is written $E+LP/\varepsilon_0$, the permittivity at fixed $W_0$ and $W_p$ is
\begin{equation}
\varepsilon(0)=1+\frac{225}{100-225L}.
\end{equation}
It equals 3.25, 3.90, 5.09, 7.92 and 10 for $L=0$, 0.1, 0.2, 0.3 and $1/3$.

Real electrons with the parameters of this problem would not be point dipoles either. A quantum oscillator with $\hbar\omega_0=10$ eV has a zero-point spread $\sigma=\sqrt{\hbar/(2m\omega_0)}=0.062$ nm along each axis, a third of the site spacing of 0.183 nm. For rigid Gaussian clouds of this width, overlap with the neighbours removes part of the local field:
\begin{equation}
L=\frac13\left[1-\frac1n\sum_{\mathbf R\ne0}\frac{e^{-R^2/(4\sigma^2)}}{(4\pi\sigma^2)^{3/2}}\right]\simeq0.17 ,
\end{equation}
where $\mathbf R$ runs over the other sites. If the restoring force at each site stayed the same, the permittivity would be about 4.7. Overlap changes that force too. If the fixed positive charges are points, the static field of the neutral neighbours lowers $W_0^2$ by about 27 eV$^2$, and the permittivity becomes about 7.5. These estimates are sensitive to the width, which was taken from the bare $W_0$ although coupling softens many modes: $\sigma=0.072$ nm gives $L\simeq0.12$ and permittivities of 4.1 and 6.0 in place of 4.7 and 7.5. The values 5 eV and 10 therefore belong to ideal point dipoles. The model therefore does not predict the permittivity of GaAs from a bare energy of 10 eV. Relation (\ref{eq:penn}) with the resonance of the solid is less exposed to this uncertainty, because $L$ no longer appears in it.

The other omissions can be sized with rough GaAs-like inputs.

\begin{itemize}
\item \emph{A band of transitions.} Spread the strength uniformly over resonances from 3 to 7 eV. The mean of $1/W^2$ is $(1/3-1/7)/4=1/21$ eV$^{-2}$, and $\varepsilon(0)=1+225/21=11.7$. The low-energy part of the band gains more weight than the high-energy part loses.

\item \emph{Damping.} A width of 1 eV moves the absorption peak from 5 to 4.975 eV and leaves the static value unchanged, since the damping term vanishes at $W=0$.

\item \emph{Lattice polarization.} For effective ion charge $Z=2$, reduced mass $\mu=36$ u, cell volume $V$ and transverse phonon energy $\hbar\omega_{\rm ph}=33$ meV, the added permittivity is $Z^2e^2/(\varepsilon_0V\mu\omega_{\rm ph}^2)=1.7$. Here $Z$ and $\omega_{\rm ph}$ are values for the solid, with local fields already included.

\item \emph{Strain.} Stretching a simple cubic lattice of point dipoles to $c/a=1.02$ lowers $L$ along the long axis to 0.313. At fixed $W_p$ the permittivity along that axis becomes 8.6. GaAs has a different lattice and extended charges, so this shows the sensitivity of the model and is not a prediction for a strained channel.

\item \emph{Temperature.} Heating by 100 K with linear expansion $6\times10^{-6}$ K$^{-1}$ lowers the density by 0.18\% and the permittivity by 0.06, at fixed $W_0$. If instead the resonance of the solid falls by 0.4 meV/K at fixed $W_p$, the permittivity rises by 0.15. The two changes should not be added, because a measured shift of the resonance already contains the effect of expansion on it.

\item \emph{Free carriers.} A density of $10^{18}$ cm$^{-3}$ with mass $0.067\,m$ gives a Drude term of $-0.02$ at 1 eV. Such a gas is degenerate at room temperature, and the filled states block interband transitions near 1.4 eV; an $f$-sum estimate of this blocking adds about $-0.015$, with gap narrowing left out. At zero frequency mobile carriers screen the field in their own way, so $\varepsilon(0)$ here refers to bound electrons.

\item \emph{Strong fields.} At 0.4 MV/cm, roughly the breakdown field of GaAs, the local field is 1.6 MV/cm and the electron displacement is $1.2\times10^{-4}$ nm. This is about 0.05\% of the 0.245 nm bond length, which supports the linear force law. Breakdown itself, by impact ionization or tunnelling between bands, lies outside the model.

\item \emph{Retardation.} With $\Gamma=1$ eV, the permittivity at resonance is $1+45i$, and the complex refractive index has magnitude 6.7 and real part 4.8. The complex wave number times the cell width then has magnitude 0.06, which includes attenuation; the phase change alone is about 0.04 rad. Both are small, as the long-wavelength treatment requires.
\end{itemize}

For the choice of a gate oxide, (\ref{eq:penn}) implies a conflict. At fixed $W_p=15$ eV, a material with an average optical gap of 10 eV has electronic permittivity 3.25, and one with 5 eV has 10. A wide gap, needed to block leakage, thus tends to limit the electronic permittivity, provided that the band edge rises with the average optical gap. Real oxides also differ in electron density. In HfO$_2$, 16 valence electrons in about 0.0346 nm$^3$ give a plasma energy near 25 eV, and an electronic permittivity of 4 then corresponds to an average transition near 15 eV. This is a fitted average that depends on the electron count: the 12 oxygen $2p$ electrons alone give a plasma energy of 22 eV and an average transition near 13 eV. The higher density offsets part of the effect of the wide gap, but the electronic part stays low and the lattice supplies most of the total. The numerical output lists most of the computed values used above.

\section*{Computed results}
\begin{verbatim}
Bare oscillator energy: 10.00 eV
Plasma energy: 15.00 eV
Electron density: 163.2 nm^-3
Polarizability volume per electron: 1.097e-03 nm^3
Static bare susceptibility: 2.2500 (no unit)
Feedback ratio chi0/3: 0.7500 (no unit)
Lorentz factor from sites, needle: 0.33333 (P/eps0)
Lorentz factor from sites, compact: 0.33336 (P/eps0)
Lorentz factor from sites, disk: 0.33333 (P/eps0)
Squared shifted resonance: 25.000 eV^2
Resonance with local field: 5.0000 eV
Static permittivity without local field: 3.2500
Static permittivity with local field: 10.0000
Local over macroscopic static field: 4.0000
Chain bundle, chains per side: 31
Chain bundle, bright resonance: 4.9949 eV
Chain bundle, strength share: 0.708
Chain bundle, central permittivity: 9.9969
Strength integral, bare: 353.429 eV^2
Strength integral, local field: 353.429 eV^2
Permittivity from absorption, bare: 3.2500
Permittivity from absorption, local: 10.0000
Zero of permittivity, bare: 18.028 eV
Zero of permittivity, local field: 15.811 eV
Plasma energy at instability: 17.321 eV
Neglected effects, rough GaAs-like inputs:
Lattice constant: 0.565 nm
Plasma energy of 8 electrons per cell: 15.64 eV
Permittivity at local-field factor 0.1: 3.903
Permittivity at local-field factor 0.2: 5.091
Permittivity at local-field factor 0.3: 7.923
Strained c/a: 1.02, factor 0.3134
Permittivity of strained lattice: 8.63
Permittivity, band 3.0 to 7.0 eV: 11.71
Absorption peak, width 1.0 eV: 4.975 eV
Effective ion charge: 2.0 e; reduced mass: 36.0 u
Transverse phonon energy: 0.033 eV
Lattice part of static permittivity: 1.71
Heating: 100.0 K; linear expansion: 6e-06 1/K
Permittivity change by expansion: -0.064
Resonance shift with temperature: -0.0004 eV/K
Permittivity change by that shift: 0.146
Carriers: 1e+18 cm^-3; mass: 0.067 m_e
Free-carrier permittivity part at 1 eV: -0.0206
Breakdown-size field: 0.4 MV/cm
Electron displacement there: 1.22e-04 nm
Bond length: 0.245 nm
Phase across one cell at resonance: 0.0605 rad
\end{verbatim}
